\section*{In-gap state of a magnetic adatom probed by a superconducting tip}

\subsection*{Question}

A Mn adatom sits on Pb(111), and a Pb tip stands above it. I model the tip and the substrate as BCS superconductors at zero temperature. The adatom is a fixed classical spin of length $S$ that acts on one site of the substrate. There it shifts the energy of a spin-up electron by $K-JS$ and that of a spin-down electron by $K+JS$, so $K$ is an ordinary potential and $JS$ an exchange potential.

How do I derive the energy of the state that this impurity binds inside the gap, and at which exchange does that energy pass through zero? At which voltages do the corresponding peaks stand, and why is the current at positive bias different from that at negative bias? I would like to see every step, and a set of numbers at the end.

\subsection*{Answer}

\textbf{1. Premises and Hamiltonian.}
The substrate has $N$ sites with one orbital each. Its normal-state energies $\xi_k=\xi_{-k}$ are measured from the Fermi energy, and the impurity site is $c_{0\sigma}=N^{-1/2}\sum_k c_{k\sigma}$. The density of states per site and per spin is a constant $\nu$ for $|\xi|<D$. The gap parameter $\Delta>0$ is real, uniform and unchanged by the adatom. Spin is quantised along the classical spin, with $JS>0$ and $K$ real. The dimensionless couplings are
\begin{equation}
\alpha=\pi\nu JS,\qquad \beta=\pi\nu K ,
\label{couplings}
\end{equation}
and the limits $N\to\infty$ and then $\Delta/D\to0$ are taken at fixed $\nu$, $\alpha$ and $\beta$. The Hamiltonian is
\begin{equation}
\begin{aligned}
H={}&\sum_{k\sigma}\xi_k c^\dagger_{k\sigma}c_{k\sigma}
+\Delta\sum_k\left(c^\dagger_{k\uparrow}c^\dagger_{-k\downarrow}+\text{h.c.}\right)\\
&+(K-JS)\,c^\dagger_{0\uparrow}c_{0\uparrow}+(K+JS)\,c^\dagger_{0\downarrow}c_{0\downarrow}.
\end{aligned}
\label{ham}
\end{equation}

Define $\Psi_k=(c_{k\uparrow},c^\dagger_{-k\downarrow})^T$ and $\Psi_0=N^{-1/2}\sum_k\Psi_k=(c_{0\uparrow},c^\dagger_{0\downarrow})^T$. Replacing $c^\dagger_\downarrow c_\downarrow$ by $1-c_\downarrow c^\dagger_\downarrow$ reverses the sign of every spin-down energy. Up to a constant,
\begin{equation}
H=\sum_k\Psi_k^\dagger h_k\Psi_k+\Psi_0^\dagger V\Psi_0,\qquad
h_k=\xi_k\tau_z+\Delta\tau_x,\qquad V=K\tau_z-JS ,
\label{nambu}
\end{equation}
where $\tau_x,\tau_z$ are Pauli matrices and a bare number multiplies the unit matrix. The exchange enters with the unit matrix because spin-up electrons and spin-down holes are shifted in the same direction.

\textbf{2. Reduction to the impurity site.}
Let $\psi_k$ be the two-component amplitudes of an eigenstate of energy $E$, and let $\phi=N^{-1/2}\sum_k\psi_k=(u,v)^T$ be its amplitude on the site. The eigenvalue equation reads
\begin{equation}
(E-h_k)\psi_k=N^{-1/2}V\phi .
\label{eigen}
\end{equation}
Since $h_k^2=\xi_k^2+\Delta^2$, the matrix $E-h_k$ is invertible for $|E|<\Delta$. Solving for $\psi_k$ and summing over $k$ gives
\begin{equation}
\phi=g(E)V\phi,\qquad g(E)=\frac1N\sum_k(E-h_k)^{-1}.
\label{closed}
\end{equation}
A state in the gap has $\phi\neq0$, because $\phi=0$ would make every $\psi_k$ vanish.

The sum becomes an integral over $\xi$ with density $\nu$:
\begin{equation}
g(E)=\nu\int_{-D}^{D}d\xi\,\frac{E+\xi\tau_z+\Delta\tau_x}{E^2-\xi^2-\Delta^2}.
\label{gint}
\end{equation}
The term with $\xi\tau_z$ is odd and integrates to zero. With $\omega=\sqrt{\Delta^2-E^2}>0$, the remaining terms contain $\int d\xi/(\xi^2+\omega^2)$, which tends to $\pi/\omega$ for $D/\omega\to\infty$. Hence
\begin{equation}
g(E)=-\pi\nu\,\frac{E+\Delta\tau_x}{\omega}.
\label{g}
\end{equation}

\textbf{3. The energy.}
From $(E+\Delta\tau_x)(E-\Delta\tau_x)=-\omega^2$ it follows that $g^{-1}=(E-\Delta\tau_x)/(\pi\nu\omega)$. Multiplying $\phi=gV\phi$ by $\pi\nu g^{-1}$, and writing $\epsilon=E/\omega$ and $\delta=\Delta/\omega$, gives
\begin{equation}
\begin{pmatrix}\epsilon+\alpha-\beta&-\delta\\-\delta&\epsilon+\alpha+\beta\end{pmatrix}
\begin{pmatrix}u\\v\end{pmatrix}=0 .
\label{secular}
\end{equation}
A nonzero solution requires a vanishing determinant, $(\epsilon+\alpha)^2-\beta^2-\delta^2=0$. The definition of $\omega$ implies $\delta^2-\epsilon^2=1$, so the quadratic terms in $\epsilon$ cancel:
\begin{equation}
2\alpha\epsilon=1-\alpha^2+\beta^2,
\qquad
\epsilon=\frac{1-\alpha^2+\beta^2}{2\alpha}.
\label{eps}
\end{equation}
As $E$ runs from $-\Delta$ to $\Delta$, the quantity $\epsilon=E/\sqrt{\Delta^2-E^2}$ rises monotonically from $-\infty$ to $\infty$. There is therefore one solution in the gap for each $\alpha>0$. Inverting the relation, with the sign of $E$ equal to that of $\epsilon$, gives $E=\Delta\epsilon/\sqrt{1+\epsilon^2}$, or
\begin{equation}
E=\Delta\,\frac{1-\alpha^2+\beta^2}{\sqrt Q},
\qquad Q=(1-\alpha^2+\beta^2)^2+4\alpha^2 .
\label{energy}
\end{equation}
This is the Yu--Shiba--Rusinov energy. It vanishes at
\begin{equation}
\alpha_c=\sqrt{1+\beta^2},
\label{crossing}
\end{equation}
and is positive for $\alpha<\alpha_c$ and negative for $\alpha>\alpha_c$. A potential of either sign thus raises the exchange needed for the crossing.

\textbf{4. What changes at the crossing.}
Diagonalising the quadratic form gives $H=\sum_nE_n\gamma_n^\dagger\gamma_n$ up to a constant, and in the ground state the modes with $E_n<0$ are filled. The transformation from $\Psi_k$ to $\gamma_n$ is unitary, so
\begin{equation}
\sum_n\gamma_n^\dagger\gamma_n=\sum_k\Psi_k^\dagger\Psi_k=N_\uparrow-N_\downarrow+N .
\label{count}
\end{equation}
When $E$ falls through zero, one more mode is filled and $N_\uparrow-N_\downarrow$ grows by one. The fermion parity of the ground state changes with it, because $N_\uparrow+N_\downarrow$ and $N_\uparrow-N_\downarrow$ are both even or both odd.

\textbf{5. Particle and hole weights.}
The two rows of \eqref{secular} give two expressions for the same ratio,
\begin{equation}
\frac uv=\frac{\delta}{\epsilon+\alpha-\beta}=\frac{\epsilon+\alpha+\beta}{\delta}.
\label{rows}
\end{equation}
Their product is free of $\delta$. Inserting \eqref{eps} gives $\epsilon+\alpha\pm\beta=[1+(\alpha\pm\beta)^2]/(2\alpha)$, and therefore
\begin{equation}
\frac{|u|^2}{|v|^2}=\frac{1+(\alpha+\beta)^2}{1+(\alpha-\beta)^2}.
\label{ratio}
\end{equation}
For $K=0$ the two weights are equal. For $K>0$ the particle weight is the larger one, and for $K<0$ the hole weight.

The absolute size follows from the Hellmann--Feynman theorem, applied to the normalised in-gap state. In \eqref{nambu} the derivative of the Hamiltonian matrix with respect to $JS$ is minus the projector on the site, so
\begin{equation}
|u|^2+|v|^2=-\frac{\partial E}{\partial(JS)}=-\pi\nu\,\frac{\partial E}{\partial\alpha}.
\label{hf}
\end{equation}
The chain rule needs
\begin{equation}
\frac{dE}{d\epsilon}=\frac{\Delta}{(1+\epsilon^2)^{3/2}}=\frac{8\alpha^3\Delta}{Q^{3/2}},
\qquad
\frac{\partial\epsilon}{\partial\alpha}=-\frac{1+\alpha^2+\beta^2}{2\alpha^2},
\label{chain}
\end{equation}
where $1+\epsilon^2=Q/(4\alpha^2)$ was used. Thus
\begin{equation}
|u|^2+|v|^2=\frac{4\pi\nu\Delta\,\alpha(1+\alpha^2+\beta^2)}{Q^{3/2}} .
\label{sum}
\end{equation}
The numerator and denominator of \eqref{ratio} add up to $2(1+\alpha^2+\beta^2)$. Dividing the sum \eqref{sum} in that proportion gives
\begin{equation}
|u|^2=\frac{2\pi\nu\Delta\,\alpha\,[1+(\alpha+\beta)^2]}{Q^{3/2}},
\qquad
|v|^2=\frac{2\pi\nu\Delta\,\alpha\,[1+(\alpha-\beta)^2]}{Q^{3/2}} .
\label{weights}
\end{equation}

\textbf{6. From one mode to two spectral lines.}
The mode $\gamma$ of energy $E$ contributes $u\gamma$ to $c_{0\uparrow}$ and $v\gamma$ to $c^\dagger_{0\downarrow}$, hence $v^*\gamma^\dagger$ to $c_{0\downarrow}$. The operator $\gamma$ evolves as $e^{-iEt/\hbar}$ and $\gamma^\dagger$ as $e^{+iEt/\hbar}$. In the gap, the local spectral function summed over spin is therefore
\begin{equation}
A(\varepsilon)=|u|^2\,\delta(\varepsilon-E)+|v|^2\,\delta(\varepsilon+E),
\label{spectral}
\end{equation}
where $\delta(\cdot)$ is the Dirac function. One eigenvalue of \eqref{nambu} produces two lines, a spin-up line at $E$ and a spin-down line at $-E$.

\textbf{7. The superconducting tip.}
Let $V_b$ be the voltage of the sample relative to the tip, $e>0$ the elementary charge and $s=\pm1$ the sign of $V_b$. Count the current $I$ as positive when electrons pass from tip to sample. The tip is not spin polarised, has gap $\Delta_t$ and couples to the impurity site alone. The current is taken to lowest order in the tunnelling, and the substrate returns to its ground state between tunnelling events. Fermi's golden rule at zero temperature then gives
\begin{equation}
I=s\,\Gamma\int_0^{e|V_b|}d\varepsilon\;\rho_t(e|V_b|-\varepsilon)\,A(s\varepsilon),
\qquad
\rho_t(x)=\frac{x\,\theta(x-\Delta_t)}{\sqrt{x^2-\Delta_t^2}},
\label{current}
\end{equation}
with $\theta$ the step function and $\Gamma>0$ the same constant for both signs of the voltage.

Take $E\neq0$ and $e|V_b|<\Delta_t+\Delta$. Substrate states outside the gap then do not contribute, since they have $|\varepsilon|\geq\Delta$ and would need $e|V_b|-|\varepsilon|>\Delta_t$. The lines \eqref{spectral} give
\begin{equation}
|I|=\Gamma\,w_s\,\rho_t\!\left(e|V_b|-|E|\right),
\label{line}
\end{equation}
where $w_s$ is the weight of the line at $s|E|$. This current is zero below the threshold
\begin{equation}
e|V_b|=\Delta_t+|E| .
\label{peak}
\end{equation}
At an energy $x$ above the threshold, $\rho_t$ behaves as $\sqrt{\Delta_t/(2x)}$ for $x\to0^+$, so the current peaks at the threshold for both polarities.

At equal $|V_b|$ between $(\Delta_t+|E|)/e$ and $(\Delta_t+\Delta)/e$ the factor $\rho_t$ cancels, and
\begin{equation}
\frac{|I(+|V_b|)|}{|I(-|V_b|)|}=\frac{w_+}{w_-}=
\begin{cases}
|u|^2/|v|^2,&\alpha<\alpha_c,\\
|v|^2/|u|^2,&\alpha>\alpha_c .
\end{cases}
\label{asym}
\end{equation}
The peak position depends on $|E|$ and does not reveal the sign of $E$. For $K\neq0$ the asymmetry is inverted at the crossing, because the particle line then moves from positive to negative energy.

\textbf{8. Numbers for a model of the Mn/Pb(111) junction.}
All inputs are assumed parameters, so the results belong to the model. The assumed gaps are $\Delta=1.4$ meV for the substrate and $\Delta_t=1.3$ meV for the tip. The assumed density of states is $\nu=0.5$ per eV, site and spin, and the assumed potentials are $JS=0.4$ eV and $K=0.2$ eV.

The couplings \eqref{couplings} are $\alpha=0.628$ and $\beta=0.314$. Equation \eqref{energy} then gives
\begin{equation}
E=0.684\ \text{meV},
\end{equation}
and by \eqref{peak} the peaks stand at $V_b=\pm1.98$ mV. The weights \eqref{weights} are $|u|^2=0.175\,\%$ and $|v|^2=0.102\,\%$ of the normalised state. Since $E>0$, the current at positive sample bias exceeds that at the opposite bias by the factor
\begin{equation}
\frac{|u|^2}{|v|^2}=1.72 .
\end{equation}
At the same $K$, the energy crosses zero at $JS=\alpha_c/(\pi\nu)=0.667$ eV. The assumed exchange lies below this value, in agreement with the positive sign of $E$.